# The Hamann–Schlüter–Chiang construction of a norm-conserving pseudopotential in closed form

## Premises and conventions

Hartree atomic units are used, $\hbar=m_e=e^2/4\pi\varepsilon_0=1$, so lengths are in bohr and energies in hartree. A nonrelativistic electron of angular momentum $l$ in a spherical potential $W(r)$ has a radial function $\psi(r)$, equal to $r$ times the radial factor of the orbital, that obeys

$$H[W]\,\psi\equiv-\tfrac12\psi''+\left[\frac{l(l+1)}{2r^2}+W\right]\psi=\mathcal E\,\psi. \tag{1}$$

A prime denotes $d/dr$. Radial functions are real and regular, that is, proportional to $r^{l+1}$ as $r\to0$. Normalised means $\int_0^\infty\psi^2dr=1$, and a node is a zero at $r>0$. There are three premises.

1. The all-electron potential $V(r)$ is continuous for $r>0$, $rV$ has a finite limit as $r\to0$, and $V\to0$ as $r\to\infty$. It includes the screening by the other electrons and is held fixed.
2. The reference state $u$ is a normalised bound state of $H[V]$ with energy $E<0$. It may have nodes, and its sign is chosen to make it positive at large $r$.
3. The cutoff function is
$$f(r)=\exp(-y^L),\qquad y=r/r_c,\qquad r_c>0,\quad L>2 .$$

The abbreviation $h=r^{l+1}f$ is used throughout. A quantity is written $O_f(r)$ if at large $r$ its magnitude is at most $Ce^{br}f(r)$ for some constants $C$ and $b$. Since $L>1$, such a quantity vanishes faster than any exponential.

## Statement

**(a) First step.** There is one and only one constant $c$ for which the lowest level of $H[V_1]$, with

$$V_1=(1-f)V+cf, \tag{2}$$

lies at $E$. Its normalised eigenfunction $u_1$ has no node and is taken positive. The limit

$$g=\lim_{r\to\infty}\frac{u(r)}{u_1(r)} \tag{3}$$

exists and is positive.

**(b) Second step.** Put

$$u_2=g\,(u_1+d\,h), \tag{4}$$

$$I_1=\int_0^\infty u_1h\,dr,\qquad I_2=\int_0^\infty h^2dr,\qquad D=I_1^2+I_2\,(g^{-2}-1).$$

If $D>0$, two real values of $d$ normalise $u_2$. The one of smaller absolute value is

$$d=\frac{\sqrt D-I_1}{I_2}=\frac{g^{-2}-1}{I_1+\sqrt D}. \tag{5}$$

The other gives $u_2$ a node. With the root (5), $u_2$ has no node if

$$d>-m,\qquad m=\inf_{r>0}\frac{u_1}{h}>0. \tag{6}$$

Both $D>0$ and (6) are satisfied when $g\le1$. For $g>1$ they are additional premises of (c) and (d).

**(c) Closed form.** The function $u_2$ is the lowest state of $H[V_2]$, with energy $E$, where

$$V_2=V_1+\frac{g\,d\,r^{l+1}f}{2u_2}\left[\frac{L^2y^{2L}-L(2l+L+1)\,y^L}{r^2}+2E-2V_1\right]. \tag{7}$$

This potential is continuous and bounded. At the origin

$$V_2(0)=\frac{Ac+dE}{A+d},\qquad A=\lim_{r\to0}\frac{u_1}{r^{l+1}}. \tag{8}$$

**(d) Norm conservation.** At a radius $R$ the differences $V_2-V$ and $u_2/u-1$ are $O_f(R)$, and

$$\int_0^Ru_2^2\,dr-\int_0^Ru^2\,dr=O_f(R). \tag{9}$$

The logarithmic derivatives $\psi'/\psi$ at $R$ of the regular solutions in $V_2$ and in $V$ agree at $\mathcal E=E$ up to $O_f(R)$, and so do their first derivatives with respect to $\mathcal E$.

## Proof

### 1. The constant $c$

Near the origin $1-f=y^L+O(y^{2L})$, while $V$ diverges no faster than $1/r$. Hence $(1-f)V=O(r^{L-1})$ and $V_1(0)=c$. At large $r$ both terms of (2) vanish. The potential $V_1$ is therefore continuous and bounded, and it tends to zero at infinity.

By the variational principle the bottom of the spectrum of $H[V_1]$ is

$$e(c)=\inf_\psi\left\{\langle\psi|H[(1-f)V]|\psi\rangle+c\int_0^\infty f\psi^2dr\right\},$$

where the infimum runs over normalised functions. Because $0<f\le1$, the coefficient of $c$ lies between 0 and 1 for every $\psi$. It follows that $e(c)$ does not decrease with $c$ and that $|e(c_1)-e(c_2)|\le|c_1-c_2|$, so $e$ is continuous.

Any one fixed trial function shows that $e\to-\infty$ as $c\to-\infty$. For the opposite direction choose a radius $\rho$ beyond which $V>E/2$. Since $E/2$ is negative and $0<1-f<1$, also $(1-f)V>E/2$ there. For $r\le\rho$ the term $(1-f)V$ is bounded and $f\ge f(\rho)>0$. A sufficiently large positive $c$ thus makes $V_1>E/2$ at every radius. The kinetic and centrifugal terms are non-negative, so for this $c$ one has $e(c)\ge E/2>E$. By the intermediate value theorem $e(c)=E$ has a solution.

For a bounded potential that vanishes at infinity, the negative part of the spectrum consists of isolated eigenvalues. They are nondegenerate for the radial equation, and by Sturm's oscillation theorem the lowest eigenfunction has no node. Wherever $e<0$ the Hellmann–Feynman theorem then gives

$$\frac{de}{dc}=\int_0^\infty f\,u_1^2\,dr>0 .$$

The function $e$ increases strictly through the value $E$, so the solution is unique.

### 2. The tails and the factor $g$

Equation (1) for the two states reads

$$u''=k^2u,\qquad u_1''=k_1^2u_1, \tag{10}$$

$$k^2=\frac{l(l+1)}{r^2}+2(V-E),\qquad k_1^2=\frac{l(l+1)}{r^2}+2(V_1-E).$$

Both coefficients tend to $-2E>0$. There are consequently a radius $r_a$ and a constant $K>0$ such that $k^2$ and $k_1^2$ lie between 0 and $K^2$ and are positive for all $r\ge r_a$. The rest of this section refers to that range.

First, $(u^2)''=2u'^2+2k^2u^2>0$. A strictly convex, non-negative function with a finite integral has no zero and decreases monotonically to zero. Thus $u$ is positive and decreasing, and the same argument applies to $u_1$.

Second, neither function decays faster than an exponential. For a starting point $t\ge r_a$ consider $z(r)=u(r)-u(t)e^{-K(r-t)}$. It vanishes at $r=t$ and at infinity, and it satisfies $z''\le K^2z$. At a negative minimum this would give $z''<0$, which is impossible, so $z\ge0$ for $r\ge t$. In particular $z'(t)\ge0$. Hence

$$u(r)\ge u(r_a)\,e^{-K(r-r_a)},\qquad -K\le\frac{u'}{u}\le0, \tag{11}$$

and likewise for $u_1$. Dividing an $O_f$ quantity by $u$ or $u_1$ therefore leaves it $O_f$.

Now form the Wronskian of the two states. From (10) and (2),

$$(u_1u'-u\,u_1')'=2(V-V_1)\,u\,u_1=2f\,(V-c)\,u\,u_1 .$$

The Wronskian vanishes at infinity, because $u$ and $u_1$ do and their logarithmic derivatives are bounded by (11). Integration from $r$ to infinity and division by $uu_1$ give

$$\frac{u'}{u}-\frac{u_1'}{u_1}=-\frac{2}{u(r)u_1(r)}\int_r^\infty f\,(V-c)\,u\,u_1\,ds .$$

Let $M$ be an upper bound of $|V-c|$ for $r\ge r_a$. As both states decrease, $u(s)u_1(s)\le u(r)u_1(r)$ under the integral, and the right side is at most $2M\int_r^\infty f\,ds$ in magnitude. The convex function $y^L$ lies above its tangents, so

$$f(s)\le f(r)\,e^{-p\,(s-r)},\qquad p=\frac{d\,y^L}{dr}=\frac{L\,y^L}{r}, \tag{12}$$

with $p$ taken at $r$. Therefore

$$\left|\frac{u'}{u}-\frac{u_1'}{u_1}\right|\le2M\int_r^\infty f\,ds\le\frac{2Mf}{p}. \tag{13}$$

The left side is the magnitude of the derivative of $\ln(u/u_1)$, and (13) shows that it is integrable up to infinity. The logarithm thus has a finite limit, which is $\ln g$. This proves (3) with $0<g<\infty$ and completes (a). One more integration of (13), with the order of the two integrals exchanged, bounds the approach to the limit:

$$\left|\ln\frac{u}{g\,u_1}\right|\le2M\int_r^\infty(s-r)f(s)\,ds\le\frac{2Mf}{p^2}. \tag{14}$$

### 3. The norm quadratic and the choice of root

By (14) the function $gu_1$ has the tail of $u$, but its norm is $g^2$. The added term in (4) changes the norm and leaves the tail in place, since $h/u_1=O_f$ by (11). With $u_1$ normalised, the condition $\int_0^\infty u_2^2dr=1$ becomes

$$g^2\left(1+2I_1d+I_2d^2\right)=1. \tag{15}$$

The integral $I_1$ is positive because $u_1$ and $h$ are. The substitution $t=2y^L$ turns $I_2$ into Euler's integral:

$$I_2=\int_0^\infty r^{2l+2}e^{-2y^L}dr=\frac{r_c^{\,2l+3}}{L\;2^{(2l+3)/L}}\;\Gamma\!\left(\frac{2l+3}{L}\right). \tag{16}$$

For $D>0$ the roots of (15) are

$$d_\pm=\frac{-I_1\pm\sqrt D}{I_2}.$$

Since $I_1>0$, $|d_+|<|d_-|$. Multiplying the numerator and denominator of $d_+$ by $I_1+\sqrt D$ gives the second form in (5), which shows that $d_+$ has the sign of $1-g$ and vanishes at $g=1$.

The two roots are told apart by the overlap of $u_2$ with the positive function $h$:

$$\int_0^\infty h\,u_2\,dr=g\,(I_1+d_\pm I_2)=\pm g\sqrt D .$$

For $d_-$ the overlap is negative, so $u_2$ is negative somewhere. At large $r$, however, $u_2=gu_1(1+d_-h/u_1)$ is positive. The root $d_-$ therefore produces a node, and from here on $d=d_+$.

The ratio $u_1/h$ is continuous and positive for $r>0$. It tends to $A>0$ at the origin, because $u_1$ is a nonzero regular solution, and it grows without bound at infinity. Its infimum $m$ is thus positive. Writing

$$u_2=g\,h\left(\frac{u_1}{h}+d\right)\ge g\,h\,(m+d)$$

shows that $u_2>0$ under condition (6). If $g\le1$, then $D\ge I_1^2>0$ and $d\ge0$, so both conditions hold. This proves (b).

### 4. Inversion of the radial equation

Since $u_2$ has no node, equation (1) can be solved for the potential in which $u_2$ is a solution at energy $E$:

$$V_2=E-\frac{l(l+1)}{2r^2}+\frac{u_2''}{2u_2}. \tag{17}$$

The second derivative of $u_1$ is known from (10), and that of $h$ is elementary. With $(y^L)'=Ly^L/r$,

$$f'=-\frac{Ly^L}{r}\,f,\qquad f''=\frac{L^2y^{2L}-L(L-1)\,y^L}{r^2}\,f .$$

The product rule gives

$$h''=l(l+1)\,r^{l-1}f+2(l+1)\,r^lf'+r^{l+1}f''.$$

The terms in $y^L$ combine with the coefficient $-2L(l+1)-L(L-1)=-L(2l+L+1)$. Hence

$$h''=\left[\frac{l(l+1)}{r^2}+B\right]h,\qquad B=\frac{L^2y^{2L}-L(2l+L+1)\,y^L}{r^2}. \tag{18}$$

Differentiate (4) twice and insert (10) and (18):

$$u_2''=\frac{l(l+1)}{r^2}\,u_2+2(V_1-E)\,g\,u_1+g\,d\,B\,h .$$

Replacing $gu_1$ by $u_2-g\,d\,h$ in the middle term gives

$$u_2''=\left[\frac{l(l+1)}{r^2}+2(V_1-E)\right]u_2+g\,d\,h\,(B+2E-2V_1).$$

When this is put into (17), the centrifugal terms cancel, and so does the leading $E$. What remains is

$$V_2=V_1+\frac{g\,d\,h}{2u_2}\,(B+2E-2V_1),$$

which is (7). It requires the values of $u_1$ and none of its derivatives.

The prefactor equals $d/[2(u_1/h+d)]$. It is continuous, it is bounded by $|d|/[2(m+d)]$, and it tends to $d/[2(A+d)]$ at the origin. There $B=O(r^{L-2})$, which vanishes by the premise $L>2$, and $V_1\to c$. Therefore

$$V_2(0)=c+\frac{d\,(E-c)}{A+d}=\frac{Ac+dE}{A+d},$$

which is (8). At large $r$ the prefactor is $O_f$ and $B$ grows as a power of $r$, so $V_2-V_1=O_f$. The potential $V_2$ is thus continuous and bounded, and it vanishes at infinity. In this potential $u_2$ is a normalised regular solution without a node, and by the oscillation theorem it is the lowest state. This proves (c).

### 5. Enclosed norm and logarithmic derivative

The difference $V_1-V=f\,(c-V)$ is $O_f$, and hence so is $V_2-V$. For the radial functions write

$$\frac{u_2}{u}=\frac{g\,u_1}{u}\left(1+d\,\frac{h}{u_1}\right).$$

The first factor is $1+O_f$ by (14), and the second is $1+O_f$ by (11). The derivative

$$\left(\frac{h}{u_1}\right)'=\frac{h}{u_1}\left(\frac{l+1}{r}-p-\frac{u_1'}{u_1}\right)$$

is also $O_f$, because the bracket grows no faster than a power of $r$. Together with (13) this yields

$$\frac{u_2}{u}=1+O_f,\qquad\frac{u_2'}{u_2}-\frac{u'}{u}=O_f . \tag{19}$$

Both $u$ and $u_2$ are normalised, so the difference of their norms inside $R$ is minus the difference outside:

$$\int_0^R(u_2^2-u^2)\,dr=-\int_R^\infty u^2\left(\frac{u_2^2}{u^2}-1\right)dr .$$

The integrand on the right is $O_f$. By (12), $\int_R^\infty e^{br}f\,dr\le e^{bR}f(R)/(p-b)$ as soon as $p(R)>b$, and $p$ grows without bound. The integral is therefore $O_f(R)$, which proves (9).

To connect the norm with the energy dependence, let $\psi(r,\mathcal E)$ be the regular solution of (1) in a fixed potential $W$, and let a dot denote $\partial/\partial\mathcal E$. Differentiating (1) gives

$$\dot\psi''=\left[\frac{l(l+1)}{r^2}+2(W-\mathcal E)\right]\dot\psi-2\psi .$$

Multiply this by $\psi$ and subtract $\dot\psi$ times the equation for $\psi''$. The result is $(\psi\dot\psi'-\dot\psi\psi')'=-2\psi^2$. The expression in parentheses vanishes at the origin for regular solutions, and it equals $\psi^2\,\partial(\psi'/\psi)/\partial\mathcal E$. At any $R$ with $\psi(R)\ne0$, integration from 0 to $R$ then gives

$$\frac{\partial}{\partial\mathcal E}\,\frac{\psi'}{\psi}\bigg|_R=-\frac{2}{\psi(R)^2}\int_0^R\psi^2dr . \tag{20}$$

Apply (20) at $\mathcal E=E$ to $W=V$, where $\psi=u$, and to $W=V_2$, where $\psi=u_2$. The integrals agree by (9) and the boundary values by (19), and division by $u(R)^2$ keeps the difference $O_f(R)$ by (11). The two energy derivatives thus agree up to $O_f(R)$, which completes (d).

The same identity shows what the second step corrects. For $W=V_1$ take $\psi=gu_1$. This function has the tail of $u$ and the total norm $g^2$, so its norm inside $R$ exceeds that of $u$ by $g^2-1+O_f(R)$. The energy derivative (20) in $V_1$ minus that in $V$ is then

$$\sigma(R)=-\frac{2\,(g^2-1)}{u(R)^2}, \tag{21}$$

up to $O_f(R)$. Passing from $V_1$ to $V_2$ removes this term.

## Illustration: the 4p state of a model germanium atom

### Model

Take the screened potential

$$V(r)=-\frac1r\left[1+\frac{Z-1}{\eta\,(e^{r/a}-1)+1}\right],$$

which behaves as $-Z/r$ at the nucleus and as $-1/r$ far away, and so meets premise 1. The nuclear charge is that of germanium, $Z$ = 32. The screening parameters $\eta$ = 3 and $a$ = 0.7 bohr are assumed, as is the cutoff radius $r_c$ = 1.5 bohr. All numbers below belong to this model.

The 4p state is the third level with $l=1$ and has two nodes. The exponent has the Bachelet–Hamann–Schlüter value $L$ = 3.5. The two coefficients in (7) are then $L^2$ = 12.25 and $L(2l+L+1)$ = 22.75.

### Discretisation

With $x=\ln(r/r_c)$ and $\psi=r^{1/2}\phi(x)$, equation (1) becomes

$$-\tfrac12\frac{d^2\phi}{dx^2}+\left[\tfrac12\left(l+\tfrac12\right)^2+r^2W\right]\phi=\mathcal E\,r^2\phi .$$

Use the points $x_i=(i-54)\Delta$ and $r_i=r_ce^{x_i}$, with $i=0,\dots,79$ and $\Delta$ = 0.125. Expand $\phi$ in the functions $\sin(\pi t_i)/(\pi t_i)$, where $t_i=(x-x_i)/\Delta$, and impose the equation at the grid points. This gives the symmetric matrix

$$H_{ij}=\frac{T_{ij}/\Delta^2+(l+\frac12)^2\delta_{ij}}{2r_ir_j}+W(r_i)\,\delta_{ij},$$

with $T_{ii}=\pi^2/3$ and $T_{ij}=2(-1)^{i+j}/(i-j)^2$ for $i\ne j$. Its unit eigenvectors have the components $w_i=\sqrt{\Delta\,r_i}\;\psi(r_i)$, and integrals of products of radial functions become scalar products. For $W=V$ the third eigenvalue is $E$ = −0.212 hartree.

### First step

Let $H_c$ be the matrix for $W=V_1$, and let $F$ be the diagonal matrix of the values $f(r_i)$. For the trial value $c_0$ = 5 hartree the matrix $H_{c_0}-E$ is positive definite. Since $H_c=H_{c_0}-(c_0-c)F$, the condition $(H_c-E)w=0$ is the generalised eigenvalue problem

$$Fw=\mu\,(H_{c_0}-E)\,w,\qquad c=c_0-1/\mu .$$

As $c$ is lowered from $c_0$, the lowest level is the first to reach $E$, so the largest $\mu$ is the one required. It gives $c$ = -0.508 hartree.

The ratio $u/u_1$ at $r_{63}$ = 4.62 bohr gives $g$ = 1.0078. From this radius outward $k^2$ and $k_1^2$ are positive and $|V-c|\le M=|c|+|V(r_{63})|$. By (14), reading the ratio there instead of at infinity changes $\ln g$ by at most 5.1 × 10⁻²⁶.

After the first step the enclosed norm is too large by $g^2-1$ = 0.016. By (21) the energy derivative of the logarithmic derivative at $r_{63}$ is off by $\sigma$ = −0.29 per bohr and hartree.

### Second step

The scalar product for $I_1$ and formula (16) give, in atomic units, $I_1$ = 0.403 and $I_2$ = 0.714. Then $D$ = 0.151 is positive. Equation (5) gives $d$ = −0.0195, and the rejected root is $d_-$ = −1.11, both in units of $\text{bohr}^{-5/2}$.

Because $g>1$, the root $d$ is negative and condition (6) has to be checked. In the same units, the ratio $u_1/h$ at $r_{26}$ = 0.045 bohr gives $A$ = 0.329. Its smallest value over the grid points from $r_{26}$ to $r_{62}$ is 0.328, which exceeds $|d|$. Equation (8) gives $V_2(0)$ = -0.527 hartree.

The table lists the radial functions, in $\text{bohr}^{-1/2}$, and the potentials, in hartree, with $V_2$ evaluated from (7).

| $r$ (bohr) | $u$ | $gu_1$ | $u_2$ | $V$ | $V_1$ | $V_2$ |
|---|---|---|---|---|---|---|
| 0.158 | 0.112 | 0.008 | 0.008 | -117.723 | -0.553 | -0.563 |
| 0.430 | -0.236 | 0.060 | 0.057 | -22.686 | -0.786 | -0.773 |
| 0.910 | 0.082 | 0.246 | 0.232 | -4.883 | -1.206 | -1.137 |
| 1.50 | 0.478 | 0.490 | 0.474 | -1.543 | -1.163 | -1.115 |
| 2.47 | 0.583 | 0.583 | 0.583 | -0.529 | -0.529 | -0.544 |
| 4.08 | 0.395 | 0.395 | 0.395 | -0.253 | -0.253 | -0.253 |

The two sign changes of $u$ in the first three rows place both of its nodes inside $r_c$, whereas $u_2$ is positive in every row. Since $d<0$, $u_2$ lies below $gu_1$, and this removes the excess norm. The change of potential that produces the correction is $V_2-V_1$ = 0.047 hartree at $r=r_c$. In the last row $u_2$ has joined $u$ and $V_2$ has joined $V$.